**Charge state of NV pairs in diamond near acceptors and surfaces**

The program calculates when a nitrogen-vacancy pair is positive, neutral or negative in dark equilibrium. Here `m` is the Fermi level above the local valence edge, `m_star` is the level at which NV0 and NV- are equally likely, and `C_P` is e² divided by the permittivity. The program asserts that the occupation law agrees with a canonical count of a finite system, and that bulk electron counting agrees with the full neutrality equation. It also checks the depth kernel against point charges with images, and the depletion and critical-dose formulas against a nonlinear Poisson solver. For 1e18 donors per cm³ and a surface Fermi level at the valence edge, the output places the neutral-negative border at about 23 nm. For an implant centred at 8 nm, with the surface Fermi level again held at the valence edge, the critical donor sheet is about 1.25e13 per cm². A surface with too few acceptors to hold that level needs a smaller dose. Residual acceptors can make an otherwise mostly negative layer neutral, while a favourable surface keeps even a weak implant negative. The levels are rough values, and illumination is not simulated.

## Check in Python

```python
"""Charge state of nitrogen-vacancy (NV) pairs in diamond, dark equilibrium.

Result under test: an NV is mostly negative only where m, the Fermi level above the
local valence edge, exceeds m_star = E_MINUS + kT ln(4/3).  Deeper acceptors
or upward surface band bending lower m and can make the NV neutral or positive.
Band bending obeys m'' = -C_P q, with q the net positive number density and
C_P = e^2/permittivity; m is fixed at the surface and flat deep inside.
Internal units: eV, nm, nm^-3, nm^-2.  Levels are rough values for diamond.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import brentq
from scipy.special import gammaln

KB = sc.k / sc.e
T_USE = 300.0
KT = KB * T_USE
GAP, E_D, E_MINUS, E_PLUS, E_A = 5.47, 3.77, 2.70, 1.00, 2.00
EPS_R = 5.7
C_P = sc.e / (sc.epsilon_0 * EPS_R) * 1e9      # eV nm
COUL = C_P / (4 * np.pi)                       # eV nm
CM3, CM2 = 1e-21, 1e-14                        # to nm^-3, nm^-2

# each state: (charge, energy offset in eV, degeneracy)
NV = [(1, -E_PLUS, 1), (0, 0.0, 4), (-1, E_MINUS, 3)]
DONOR = [(1, -E_D, 1), (0, 0.0, 8)]
ACCEPTOR = [(0, 0.0, 2), (-1, E_A, 1)]


def site(m, kt, states):
    """State probabilities, mean charge and charge variance of one defect."""
    m = np.atleast_1d(np.asarray(m, float))
    ch = np.array([s[0] for s in states], float)[:, None]
    en = np.array([s[1] for s in states])[:, None]
    lg = np.log(np.array([s[2] for s in states], float))[:, None]
    logw = lg - (en + ch * m) / kt
    w = np.exp(logw - logw.max(axis=0))
    f = w / w.sum(axis=0)
    mean = (ch * f).sum(axis=0)
    return f, mean, (ch**2 * f).sum(axis=0) - mean**2


def net_charge(m, nd, nnv, na, kt, n_val=0.0):
    """Net positive number density and minus its slope with m."""
    q, s = 0.0, 0.0
    for dens, states in ((nd, DONOR), (nnv, NV), (na, ACCEPTOR)):
        _, mean, var = site(m, kt, states)
        q = q + dens * mean
        s = s + dens * var / kt
    holes = n_val * np.exp(-np.maximum(m, 0.0) / kt)
    return q + holes, s + holes / kt


def neutral_level(nd, nnv, na, kt):
    return brentq(lambda m: net_charge(m, nd, nnv, na, kt)[0][0], 0.0, GAP,
                  xtol=1e-13)


H = 0.2
Z = np.arange(0.0, 80.0 + H / 2, H)


def poisson(nd, nnv, na, m_s, kt=KT, n_val=0.0):
    """Newton solution with line search; temperature is lowered in stages."""
    cell = np.ones(len(Z) - 1)
    cell[-1] = 0.5
    m = np.full(len(Z) - 1, float(m_s))

    def gradient(u, t):
        q, s = net_charge(u, nd[1:], nnv[1:], na[1:], t, n_val)
        full = np.concatenate(([m_s], u))
        d = np.diff(full) / H**2
        g = d - np.append(d[1:], 0.0) - C_P * q * cell
        return g, C_P * s * cell

    for t in [max(kt, x) for x in (0.3, 0.15, 0.08, 0.045)] + [kt]:
        for _ in range(300):
            g, s = gradient(m, t)
            band = np.zeros((2, len(m)))
            band[0, 1:] = -1 / H**2
            band[1] = 2 / H**2 + s
            band[1, -1] -= 1 / H**2
            step = -solveh_banded(band, g)
            if np.max(np.abs(step)) < 1e-8:
                m = m + step
                break
            a = 1.0
            if gradient(m + step, t)[0] @ step > 0:
                lo, hi = 0.0, 1.0
                for _ in range(18):
                    a = 0.5 * (lo + hi)
                    if gradient(m + a * step, t)[0] @ step > 0:
                        hi = a
                    else:
                        lo = a
            m = m + a * step
        else:
            raise RuntimeError("Poisson solver did not converge")
    return np.concatenate(([m_s], m))


def sheet_charge(m, nd, nnv, na):
    q = net_charge(m, nd, nnv, na, KT)[0]
    return H * (q.sum() - 0.5 * (q[0] + q[-1]))


def half_level(kt):
    return E_MINUS + kt * np.log(4 / 3)


m_star = half_level(KT)
m_plus = E_PLUS - KT * np.log(4)
m_don = E_D - KT * np.log(8)
print(f"temperature {T_USE:.0f} K, kT = {KT:.5f} eV")
print(f"gap {GAP} eV, relative permittivity {EPS_R}")
print(f"levels above valence edge: donor {E_D} eV, acceptor {E_A} eV")
print(f"NV levels: (0/-) {E_MINUS:.2f} eV, (+/0) {E_PLUS:.2f} eV")
print(f"e^2/permittivity = {C_P:.4f} eV nm; C = {COUL:.4f} eV nm")
print(f"equal NV0 and NV-: m* = {m_star:.3f} eV")
print(f"equal NV+ and NV0: m = {m_plus:.3f} eV")
print(f"donors half ionized: m_D = {m_don:.3f} eV")

# Occupation law against a canonical count of a finite neutral system.
n_d, n_a, n_nv, hot = 120, 60, 80, 0.25
j, l, k = np.mgrid[0:n_nv + 1, 0:n_nv + 1, 0:n_a + 1].reshape(3, -1)
ok = (j + l <= n_nv) & (j + k - l >= 0) & (j + k - l <= n_d)
j, l, k = j[ok], l[ok], k[ok]
i, r = j + k - l, n_nv - j - l
logw = (-gammaln(i + 1) - gammaln(n_d - i + 1) + (n_d - i) * np.log(8)
        - gammaln(j + 1) - gammaln(l + 1) - gammaln(r + 1)
        + j * np.log(3) + r * np.log(4)
        - gammaln(k + 1) - gammaln(n_a - k + 1) + (n_a - k) * np.log(2)
        - (-i * E_D + j * E_MINUS - l * E_PLUS + k * E_A) / hot)
w = np.exp(logw - logw.max())
f_count = (w * j).sum() / w.sum() / n_nv
f_law = site(neutral_level(n_d, n_nv, n_a, hot), hot, NV)[0][2, 0]
assert 0.05 < f_count < 0.95 and abs(f_count - f_law) < 0.01
print(f"test at kT={hot} eV: NV- share, count {f_count:.4f}, law {f_law:.4f}")

# Bulk: full neutrality solution against simple electron counting.
ND, NNV = 1e18 * CM3, 1e16 * CM3
print(f"bulk: donors {ND/CM3:.2e}, NV {NNV/CM3:.2e} cm^-3")
for acc in (0.0, 0.995e18, 1.05e18):
    m_b = neutral_level(ND, NNV, acc * CM3, KT)
    f_neg = site(m_b, KT, NV)[0][2, 0]
    counted = min(1.0, max(0.0, (ND - acc * CM3) / NNV))
    assert abs(f_neg - counted) < 2e-3
    print(f" acceptors {acc:.3e} cm^-3: m={m_b:.3f} eV, NV- {f_neg:.4f}")

# One donor, one NV, one acceptor: all neutral charge patterns compared.
r_win = COUL / (E_MINUS - E_A)
rng = np.random.default_rng(4)
tried = 0
while tried < 2000:
    p = rng.uniform(-1.5, 1.5, (3, 3))
    dn, da, na_r = (np.linalg.norm(p[a] - p[b])
                    for a, b in ((0, 1), (0, 2), (1, 2)))
    if min(dn, da, na_r) < r_win:
        continue
    energy = {"acceptor takes donor electron": -E_D + E_A - COUL / da,
              "NV takes donor electron": -E_D + E_MINUS - COUL / dn,
              "acceptor takes NV electron": -E_PLUS + E_A - COUL / na_r,
              "all neutral": 0.0}
    assert min(energy, key=energy.get) == "acceptor takes donor electron"
    tried += 1
print(f"NV can beat acceptor only if donor is within {r_win:.3f} nm")
print(f"level shift by a charged acceptor at 2 nm: {COUL/2:.3f} eV")

# Depth kernel min(z,d) from point charges and their image charges.
for zc, d in ((5.0, 8.0), (8.0, 8.0), (12.0, 8.0)):
    val = quad(lambda x: 2 * np.pi * COUL * x * (
        1 / np.sqrt(x * x + (zc - d)**2 + 1e-18)
        - 1 / np.sqrt(x * x + (zc + d)**2)), 0, np.inf, limit=300)[0]
    assert abs(val / (C_P * min(zc, d)) - 1) < 1e-4

# Uniform donors under a surface with the Fermi level at the valence edge.
uni_d, uni_nv, zero = (np.full(len(Z), x) for x in (ND, NNV, 0.0))
width = np.sqrt(2 * m_don / (C_P * ND))


def depth_law(level):
    return width * (1 - np.sqrt((m_don - level) / m_don))


m_uni = poisson(uni_d, uni_nv, zero, 0.0)
z_neg, z_pos = (np.interp(x, m_uni, Z) for x in (m_star, m_plus))
assert abs(z_neg / depth_law(m_star) - 1) < 0.015
assert abs(z_pos / depth_law(m_plus) - 1) < 0.015
sheet_full = sheet_charge(m_uni, uni_d, uni_nv, zero)
assert abs(sheet_full / (ND * width) - 1) < 0.02
m_edge = poisson(uni_d, uni_nv, zero, m_star)
sheet_num = sheet_charge(m_edge, uni_d, uni_nv, zero)
sheet_law = np.sqrt(2 * ND * (m_don - m_star) / C_P)
assert abs(sheet_num / sheet_law - 1) < 0.02
print("uniform layer, surface m_s = 0:")
print(f" depletion width W = {width:.2f} nm")
print(f" NV0/NV- border: law {depth_law(m_star):.2f}, solver {z_neg:.2f} nm")
print(f" NV+/NV0 border: law {depth_law(m_plus):.2f}, solver {z_pos:.2f} nm")
print(f" surface acceptor charge, solver {sheet_full/CM2:.3e} cm^-2")
print(f" least sheet to neutralize: law {sheet_law/CM2:.3e} cm^-2")
print(f"                         solver {sheet_num/CM2:.3e} cm^-2")

# Shallow implanted layer.
R_P, STRAG, NV_PER_DONOR = 8.0, 3.0, 0.01
shape = np.exp(-0.5 * ((Z - R_P) / STRAG)**2)
shape /= H * (shape.sum() - 0.5 * (shape[0] + shape[-1]))


def implant(dose, m_s, acc_ratio=0.0, n_val=0.0):
    nd = dose * CM2 * shape
    m = poisson(nd, NV_PER_DONOR * nd, acc_ratio * nd, m_s, n_val=n_val)
    f = site(m, KT, NV)[0]
    share = (f * shape).sum(axis=1) / shape.sum()
    field = C_P * sheet_charge(m, nd, NV_PER_DONOR * nd, acc_ratio * nd)
    return m, share, field


dose_c = m_star / (C_P * (R_P - STRAG / np.sqrt(2 * np.pi))) / CM2
assert np.interp(R_P, Z, implant(0.97 * dose_c, 0.0)[0]) < m_star
assert np.interp(R_P, Z, implant(1.03 * dose_c, 0.0)[0]) > m_star
print(f"implant: depth {R_P} nm, straggle {STRAG} nm, NV/donor {NV_PER_DONOR}")
print(f" critical donor sheet D_c = {dose_c:.3e} cm^-2 (m_s = 0)")
print(" donors cm^-2, acc/donor, m_s eV: m(8 nm) eV; NV+, NV0, NV-; MV/cm")
cases = [(1e12, 0.0, 0.0), (8e12, 0.0, 0.0), (3e13, 0.0, 0.0),
         (3e13, 0.8, 0.0), (1e12, 0.0, 3.0)]
shares, m_top = [], m_uni.max()
for dose, ratio, m_s in cases:
    m, share, field = implant(dose, m_s, ratio)
    shares.append(share)
    m_top = max(m_top, m.max())
    print(f"  {dose:.0e}, {ratio}, {m_s}: {np.interp(R_P, Z, m):.3f}; "
          f"{share[0]:.3f}, {share[1]:.3f}, {share[2]:.3f}; {10*field:.2f}")
assert shares[0][0] > 0.9 and shares[1][1] > 0.7 and shares[2][2] > 0.5
assert shares[3][1] > 0.7 and shares[3][2] < 0.01 and shares[4][2] > 0.99

# Sizes of neglected effects.
print("neglected effects:")
n_val = 2 * (2 * np.pi * sc.m_e * sc.k * T_USE / sc.h**2)**1.5 * 1e-27
m_h = poisson(uni_d, uni_nv, zero, 0.0, n_val=n_val)
z_h = np.interp(m_star, m_h, Z)
assert 0 < z_neg - z_h < 0.15 * z_neg
print(f" surface holes move uniform-layer border to {z_h:.2f} nm")
m8 = np.interp(R_P, Z, implant(8e12, 0.0)[0])
m8h = np.interp(R_P, Z, implant(8e12, 0.0, n_val=n_val)[0])
print(f" surface holes raise m(8 nm) at 8e12 cm^-2 by {m8h-m8:.3f} eV")
n_back = 1e15 * CM3
w_back = np.sqrt(2 * m_don / (C_P * n_back))
print(f" background N 1e15 cm^-3 raises m(8 nm) by at most "
      f"{C_P*R_P*n_back*w_back:.3f} eV")

# Random donor positions in a plane at the implant depth, 1 nm exclusion.
n_sheet, r_min, r_max = 8e12 * CM2, 1.0, 60.0


def pair(x):
    return COUL * (1 / x - 1 / np.sqrt(x * x + 4 * R_P**2))


rms = np.sqrt(2 * np.pi * n_sheet * quad(
    lambda x: x * pair(x)**2, r_min, r_max)[0])
mean_n = n_sheet * np.pi * (r_max**2 - r_min**2)
sample = [pair(np.sqrt(rng.uniform(r_min**2, r_max**2,
                                   rng.poisson(mean_n)))).sum()
          for _ in range(4000)]
assert abs(np.std(sample) / rms - 1) < 0.08
print(f" random donors, 8e12 cm^-2: rms spread of m = {rms:.3f} eV")
width_shift = []
for shift in (-0.2, 0.2):
    width_shift.append(depth_law(m_star + shift))
print(f" (0/-) level -0.2/+0.2 eV: border {width_shift[0]:.1f}/"
      f"{width_shift[1]:.1f} nm")
print(f" least conduction edge minus Fermi level: {GAP-m_top:.3f} eV")
assert GAP - m_top > 20 * KT

attempt = 1e12
log_time = (GAP - E_D) / KT / np.log(10) - np.log10(attempt)
t_freeze = (GAP - E_D) / (KB * np.log(attempt * 3600))
kt_f = KB * t_freeze
m_f = poisson(uni_d, uni_nv, zero, 0.0, kt=kt_f)
z_f = np.interp(half_level(kt_f), m_f, Z)
print(f" donor emission without field, attempt rate {attempt:.0e} /s (rough):")
print(f"  time at 300 K = 10^{log_time:.1f} s; one hour at {t_freeze:.0f} K")
print(f"  uniform-layer border at that temperature: {z_f:.2f} nm")
photon = sc.h * sc.c / 532e-9 / sc.e
print(f" 532 nm photon {photon:.3f} eV; NV- to conduction edge "
      f"{GAP-E_MINUS:.2f} eV")
print("tests ok")
```

It prints:

```
temperature 300 K, kT = 0.02585 eV
gap 5.47 eV, relative permittivity 5.7
levels above valence edge: donor 3.77 eV, acceptor 2.0 eV
NV levels: (0/-) 2.70 eV, (+/0) 1.00 eV
e^2/permittivity = 3.1746 eV nm; C = 0.2526 eV nm
equal NV0 and NV-: m* = 2.707 eV
equal NV+ and NV0: m = 0.964 eV
donors half ionized: m_D = 3.716 eV
test at kT=0.25 eV: NV- share, count 0.5623, law 0.5614
bulk: donors 1.00e+18, NV 1.00e+16 cm^-3
 acceptors 0.000e+00 cm^-3: m=3.835 eV, NV- 1.0000
 acceptors 9.950e+17 cm^-3: m=2.707 eV, NV- 0.5000
 acceptors 1.050e+18 cm^-3: m=2.095 eV, NV- 0.0000
NV can beat acceptor only if donor is within 0.361 nm
level shift by a charged acceptor at 2 nm: 0.126 eV
uniform layer, surface m_s = 0:
 depletion width W = 48.39 nm
 NV0/NV- border: law 23.18, solver 23.24 nm
 NV+/NV0 border: law 6.75, solver 6.76 nm
 surface acceptor charge, solver 4.837e+12 cm^-2
 least sheet to neutralize: law 2.521e+12 cm^-2
                         solver 2.507e+12 cm^-2
implant: depth 8.0 nm, straggle 3.0 nm, NV/donor 0.01
 critical donor sheet D_c = 1.254e+13 cm^-2 (m_s = 0)
 donors cm^-2, acc/donor, m_s eV: m(8 nm) eV; NV+, NV0, NV-; MV/cm
  1e+12, 0.0, 0.0: 0.219; 1.000, 0.000, 0.000; 0.32
  8e+12, 0.0, 0.0: 1.736; 0.083, 0.917, 0.000; 2.54
  3e+13, 0.0, 0.0: 3.651; 0.014, 0.134, 0.853; 5.95
  3e+13, 0.8, 0.0: 2.234; 0.030, 0.970, 0.000; 3.99
  1e+12, 0.0, 3.0: 3.215; 0.000, 0.000, 1.000; 0.31
neglected effects:
 surface holes move uniform-layer border to 23.23 nm
 surface holes raise m(8 nm) at 8e12 cm^-2 by 0.001 eV
 background N 1e15 cm^-3 raises m(8 nm) by at most 0.039 eV
 random donors, 8e12 cm^-2: rms spread of m = 0.220 eV
 (0/-) level -0.2/+0.2 eV: border 20.8/25.8 nm
 least conduction edge minus Fermi level: 1.669 eV
 donor emission without field, attempt rate 1e+12 /s (rough):
  time at 300 K = 10^16.6 s; one hour at 551 K
  uniform-layer border at that temperature: 23.61 nm
 532 nm photon 2.331 eV; NV- to conduction edge 2.77 eV
tests ok
```
